# How meV noise in RPA energies limits lattice constants and bulk moduli

Suppose that two sets of energies from the random-phase approximation (RPA) for the same crystal differ by independent random amounts with a standard deviation of 0.001 eV per cell, and that the bulk moduli fitted to them differ by 3%. Without an estimate of how noise passes through the fit, one may look for a physical cause of the difference, or quote the modulus to more digits than the energies support. For the model solid treated below, 3% is an ordinary result of such noise. The lattice constant from the same points is uncertain by only a few hundredths of a percent.

## The estimate from three points

Let $V$ be the volume of one cell, $E(V)$ its energy, $V_0$ the equilibrium volume and $x=(V-V_0)/V_0$. Atomic units are used in the algebra. Only ratios of energies will matter, so eV and Å can be inserted directly.

With pressure $P=-dE/dV$, the bulk modulus is $B=-V\,dP/dV=V\,d^2E/dV^2$. Near the minimum, therefore,

$$E\approx E_0+\tfrac12B_0V_0x^2 .$$

Take energies at $x=-h,0,h$, each with independent noise of standard deviation $\sigma$. The curvature comes from the second difference

$$E(h)+E(-h)-2E(0)=B_0V_0h^2 .$$

Its noise has variance $(1+1+4)\sigma^2$, so

$$\frac{\sigma_B}{B_0}\approx\frac{\sqrt6\,\sigma}{B_0V_0h^2}.$$

The position of the minimum depends on the slope $[E(h)-E(-h)]/(2h)$, whose noise is $\sigma/(\sqrt2\,h)$. A false slope $c_1$ moves the minimum by $-c_1/(B_0V_0)$. Since $V\propto a^3$, the relative error of the lattice constant $a$ is one third of that of the volume:

$$\frac{\sigma_a}{a}\approx\frac{\sigma}{3\sqrt2\,B_0V_0h}.$$

The energy scale to compare with is $B_0V_0$. The modulus suffers from two powers of the small width $h$, the lattice constant from one.

As an example, take a model fcc solid with round parameters: $a=5.4$ Å, $B_0=0.60$ eV/Å³ and pressure derivative $B'=dB/dP=4$ at the minimum. The primitive cell has $V_0=a^3/4=39.37$ Å³, so $B_0V_0=23.62$ eV. With $\sigma=0.001$ eV per cell,

$$r\equiv\frac{\sigma}{B_0V_0}=4.23\times10^{-5}.$$

For $h=0.06$ the estimates are $\sqrt6\,r/h^2\approx2.9\%$ for $B_0$ and $5.4\,r/(3\sqrt2\,h)\approx0.0009$ Å for $a$. Both $\sigma$ and $V_0$ must refer to the same cell.

Three points cannot determine $B'$. A real fit usually has more points and a free $B'$, and this changes the two results differently.

## From an error in the curve to errors in the parameters

Differentiating $B=VE''$, with primes on $E$ denoting volume derivatives, gives

$$B'=\frac{dB/dV}{dP/dV}=\frac{E''+VE'''}{-E''}=-1-\frac{VE'''}{E''}.$$

Hence $V_0^3E'''=-(1+B')B_0V_0$ at the minimum, and

$$E=E_0+B_0V_0\left[\frac{x^2}{2}-\frac{(1+B')x^3}{6}+\dots\right].$$

Let noise change the fitted curve by $c_0+c_1x+c_2x^2+c_3x^3$. To first order, the new minimum $x_m$ satisfies $B_0V_0x_m+c_1=0$, so

$$\frac{\delta V}{V_0}=x_m=-\frac{c_1}{B_0V_0},\qquad \frac{\delta a}{a}=-\frac{c_1}{3B_0V_0}.$$

The modulus must be evaluated at the new minimum. There

$$\frac{d^2E}{dx^2}=B_0V_0[1-(1+B')x_m]+2c_2,$$

where $6c_3x_m$ is dropped as a product of two errors. Since $B=(1+x_m)V_0^{-1}d^2E/dx^2$,

$$\frac{\delta B}{B_0}=x_m-(1+B')x_m+\frac{2c_2}{B_0V_0}
=\frac{2c_2+B'c_1}{B_0V_0}.$$

The third derivative changes by $6c_3$, which gives $\delta B'\approx-6c_3/(B_0V_0)$ as the leading term for a narrow window.

## What least squares does to the noise

Now take $N$ volumes evenly spaced over $-h\le x\le h$, end points included. The errors $\epsilon_i$ are independent, with zero mean and variance $\sigma^2$. The fit has four free parameters: $E_0$, $V_0$, $B_0$ and $B'$. Small changes of these change the curve by combinations of $1,x,x^2,x^3$, plus higher powers that are less important when $h$ is small. To leading order, the fit therefore replaces the noise by its best cubic polynomial.

Define $S_k=\sum_ix_i^k$. Minimizing $\sum_i(\epsilon_i-c_0-c_1x_i-c_2x_i^2-c_3x_i^3)^2$ gives four linear equations. The points are symmetric about zero, so odd sums vanish and the equations separate:

$$S_2c_1+S_4c_3=\sum x_i\epsilon_i,\qquad S_4c_1+S_6c_3=\sum x_i^3\epsilon_i,$$

$$Nc_0+S_2c_2=\sum\epsilon_i,\qquad S_2c_0+S_4c_2=\sum x_i^2\epsilon_i.$$

With $D=S_2S_6-S_4^2$, the odd pair gives

$$c_1=\sum_i g_i\epsilon_i,\qquad g_i=\frac{S_6x_i-S_4x_i^3}{D}.$$

Independent errors add in variance:

$$\operatorname{Var}c_1=\sigma^2\sum_i g_i^2=\sigma^2\frac{S_6^2S_2-2S_6S_4^2+S_4^2S_6}{D^2}=\sigma^2\frac{S_6}{D}.$$

In the same way $c_3=\sum_i(S_2x_i^3-S_4x_i)\epsilon_i/D$ has variance $\sigma^2S_2/D$. The even pair gives

$$c_2=\frac{\sum_i(Nx_i^2-S_2)\epsilon_i}{NS_4-S_2^2},\qquad
\operatorname{Var}c_2=\sigma^2\frac{N^2S_4-NS_2^2}{(NS_4-S_2^2)^2}=\frac{\sigma^2N}{NS_4-S_2^2}.$$

In $\delta B$, the term $B'c_1$ scales as $\sigma/h$, while $2c_2$ scales as $\sigma/h^2$. The former must be dropped together with the quartic terms of the fit function. Noise in $B'$ scales as $\sigma/h^3$ and changes the $x^4$ coefficient by a similar amount; over the window this resembles an $x^2$ error of size $h^2\sigma/h^3=\sigma/h$. Keeping one of these terms without the other would not be consistent. The leading results are

$$\boxed{\frac{\sigma_a}{a}=\frac{r}{3}\sqrt{\frac{S_6}{S_2S_6-S_4^2}},\qquad
\frac{\sigma_B}{B_0}=2r\sqrt{\frac{N}{NS_4-S_2^2}}}$$

and $\sigma_{B'}\approx6r\sqrt{S_2/D}$.

For many points, sums become integrals and $S_k\approx Nh^k/(k+1)$. Then $D\approx N^2h^8(1/21-1/25)=4N^2h^8/525$ and $NS_4-S_2^2\approx N^2h^4(1/5-1/9)=4N^2h^4/45$. Insertion gives

$$\frac{\sigma_a}{a}\approx\frac{5\sqrt3}{6}\frac{r}{h\sqrt N},\qquad
\frac{\sigma_B}{B_0}\approx3\sqrt5\,\frac{r}{h^2\sqrt N}.$$

The powers of $h$ are those of the three-point estimate.

## Seven points over ±6%

The seven points of the example lie at $x=0,\pm0.02,\pm0.04,\pm0.06$. The sums are

$$S_2=0.0112,\quad S_4=3.136\times10^{-5},\quad S_6=1.016\times10^{-7}.$$

Thus $D=1.548\times10^{-10}$ and $NS_4-S_2^2=9.408\times10^{-5}$. For the lattice constant,

$$\frac{\sigma_V}{V_0}=r\sqrt{S_6/D}=4.234\times10^{-5}\times25.6=0.108\%,$$

so $\sigma_a/a=0.036\%$ and $\sigma_a=0.0020$ Å. For the modulus,

$$\frac{\sigma_B}{B_0}=2\times4.234\times10^{-5}\times272.8=2.3\%,$$

or $\sigma_B=0.014$ eV/Å³, which is 2.2 GPa on a modulus of 96 GPa. The derivative has $\sigma_{B'}\approx2.2$ on a value of 4, so these data hardly determine it.

The many-point formulas would give 0.0021 Å and 3.0%. They are too large here because a small set of evenly spaced points that includes the end points puts more of its weight near the ends: $S_2$ is 0.0112, against $Nh^2/3=0.0084$.

These formulas can be compared with complete fits that use no expansion in $x$. The third-order Birch–Murnaghan form is

$$E=E_0+\frac{9B_0V_0}{16}\left[(s-1)^3B'+(s-1)^2(6-4s)\right],\quad s=\left(\frac{V_0}{V}\right)^{2/3}.$$

It is a cubic polynomial in $V^{-2/3}$, so its coefficients follow from linear least squares. The minimum and the derivatives there are then calculated directly. Adding Gaussian noise to the seven model energies 40,000 times and fitting each set gives standard deviations of 0.0019 Å for $a$, 2.35% for $B_0$ and 2.1 for $B'$. The leading formula for the modulus is thus about 2% below the simulated value, relative to that value.

The result assumes a window centred on the minimum. If the minimum lies a distance $d$ from the centre, the curvature error there is $2c_2+6c_3d$. The two parts are uncorrelated, and the second contributes about $\sigma_{B'}|d|$ to $\sigma_B/B_0$. For $d=0.01$ this is 2.2%, and $\sqrt{2.3^2+2.2^2}\approx3.2$. At this order, an offset of 1% in volume raises the uncertainty of the modulus from 2.3% to about 3%. The terms neglected here depend on the sign of $d$: complete Birch–Murnaghan fits give 3.4% when the minimum lies 1% above the centre of the window in volume and 3.0% when it lies 1% below.

## Fixing the pressure derivative

If $B'$ is held at a known value, the cubic freedom disappears. The odd equation becomes $S_2c_1=\sum x_i\epsilon_i$, and $\operatorname{Var}c_1=\sigma^2/S_2$. The uncertainty of $a$ falls to $5.4\,r/(3\sqrt{S_2})=0.0007$ Å. In a window centred on the minimum, the modulus gains almost nothing, because $c_2$ was never coupled to $c_3$; off centre, fixing $B'$ also removes the contribution $\sigma_{B'}|d|$ found above. Simulated fits with $B'=4$ fixed still give 2.3%.

The price is a bias if the fixed value is wrong. Let the true $B'$ exceed it by $\Delta$. The model then lacks the term $-B_0V_0\Delta x^3/6$. The best straight line through this term has slope $-B_0V_0\Delta S_4/(6S_2)$, so

$$\frac{\delta V}{V_0}=\frac{\Delta}{6}\frac{S_4}{S_2}.$$

For $\Delta=1$ this is 0.047%, or 0.0008 Å in $a$. Combined in quadrature with the remaining noise, the error is about 0.0011 Å, still below the 0.0019 Å of the free fit. With these data, a $B'$ known to within one unit is worth fixing if the aim is the lattice constant.

## Smooth finite-size errors behave differently

An error that varies smoothly with volume is not independent noise. Write it as $\varepsilon(V/V_0)^q$, where $\varepsilon$ is its value at $V_0$. Expansion gives

$$\varepsilon(1+x)^q=\varepsilon\left[1+qx+\tfrac12q(q-1)x^2+\dots\right],$$

so $c_1=q\varepsilon$ and $2c_2=q(q-1)\varepsilon$. Neither is amplified by $1/h$, and both terms of $\delta B$ must now be kept:

$$\frac{\delta V}{V_0}=-\frac{q\varepsilon}{B_0V_0},\qquad
\frac{\delta B}{B_0}=\frac{q(q-1+B')\varepsilon}{B_0V_0}.$$

A constant error, $q=0$, has no effect on either quantity.

A simple model of the finite $k$-point mesh suggests a value of $q$. In a nonmetal, RPA correlation includes attractions of the form $-C_6/r^6$ between distant units. A mesh of fixed size corresponds to a periodically repeated supercell. If the zero-wavevector term of the correlation energy is left out, the main error on a dense mesh resembles the loss of the attractions beyond one supercell. Suppose that these attractions are missing and that $C_6$ does not depend on volume. All distances scale as $V^{1/3}$, so the missing energy scales as $V^{-2}$. The calculated energy is too high, which means $\varepsilon>0$ and $q=-2$. This pairwise picture is the second-order limit of RPA and holds for a weakly polarizable solid, with a dielectric constant near 1. For a dielectric constant near 12, as in a covalent semiconductor, models with fixed oscillators give exponents from about $-1.3$ (long-wavelength term without local fields) to $-2.6$ (coupled point dipoles), so $q=-2$ below is an illustration and not a prediction for such a solid. Metals, a volume-dependent $C_6$, or a calculation that includes the zero-wavevector term also need a different description.

With $\varepsilon=0.010$ eV, ten times the random noise above, the volume shifts by $2\times0.010/23.62=0.085\%$, and $a$ increases by 0.0015 Å. For the modulus, $q(q-1+B')=-2$, so the shift is $-0.085\%$. This is about 27 times smaller than the 2.3% caused by independent noise of 0.001 eV. The shift of $a$, by contrast, is close in size to its random uncertainty, and adding points does not average it away.

Real errors may fit neither of these two cases. The number of plane waves below a fixed cutoff, for instance, changes in steps as the cell grows, and neighbouring points may share part of the resulting error. If the covariance of the errors is $C_{ij}$, the variance of the slope is $\sum_{ij}g_iC_{ij}g_j$ in place of $\sigma^2S_6/D$. Correlation can raise the uncertainty as well as lower it. For the seven points above, a correlation of one half between adjacent errors, and none between others, raises the uncertainties of $a$ and $B_0$ by about 13% at the same $\sigma$. The size of the errors alone does not fix the uncertainty.

## Choosing the window and the target noise

A wider window reduces the noise but asks more of the fit function. To see the competition, let the true curve have the Vinet form

$$E=E_0+\frac{9B_0V_0}{\eta^2}\left[1-(1+t)e^{-t}\right],$$

with $\eta=\tfrac32(B'-1)$ and $t=\eta[(V/V_0)^{1/3}-1]$, and fit the Birch–Murnaghan form to it without noise. For equal parameters the two curves first differ at order $x^4$. Over the window, part of an $x^4$ term is absorbed as $x^2$ with a coefficient proportional to $h^2$. The bias in $B_0$ should therefore grow as $h^2$, while the noise falls as $h^{-2}$. Seven-point fits give the following values, with the noise from 40,000 new simulated sets per window (the 6% row differs from the earlier 2.35% by sampling scatter):

| $h$ | noise in $a$ (Å) | noise in $B_0$ | bias in $B_0$ |
|---:|---:|---:|---:|
| 6% | 0.00193 | 2.38% | −0.05% |
| 12% | 0.00095 | 0.62% | −0.20% |
| 24% | 0.00043 | 0.18% | −0.76% |

Scaling both columns from the 12% row, the bias equals the noise when $(h/12\%)^4\approx0.62/0.20$, or $h\approx16\%$. This crossing belongs to this pair of functions and this noise level. For a real solid the true form is unknown, and a comparison of fits with several forms gives only an indication of the bias.

At ±6%, an uncertainty of 1% in $B_0$ requires $\sigma=0.001\times1/2.31\approx0.0004$ eV per cell. Keeping the noise at 0.001 eV and adding points instead would take, from the many-point formula,

$$N\approx\left(\frac{3\sqrt5\,r}{0.01\,h^2}\right)^2\approx62 .$$

Widening the seven-point window by $\sqrt{2.31}\approx1.5$, to about ±9%, achieves the same at leading order, and here the bias is still small.

If the errors are independent and the fit function is adequate, the noise itself can be estimated from the residuals. Four fitted parameters leave $N-4$ independent combinations of the noise, so the sum of squared residuals has mean $(N-4)\sigma^2$, and dividing it by $N-4$ estimates $\sigma^2$. For Gaussian noise and seven points, this sum is $\sigma^2$ times three squared unit normal variables, each with mean 1 and variance 2. The relative spread of the estimated variance is then $\sqrt{6}/3\approx82\%$. A small sum of squared residuals from a single fit is therefore weak evidence of low noise. Correlated errors can also make the estimate too small: with the correlation of one half between adjacent errors considered above, it averages only about $0.43\sigma^2$. Repeating some energies with a changed frequency grid, cutoff or mesh gives further information, provided that the changes expose the errors in question.

All these uncertainties describe numerical scatter and the stated smooth error. They do not include the error of RPA itself, the effect of the orbitals on which it is evaluated, or the vibrations of the nuclei.
